# Johnson noise at 100 GHz: the quantum correction with zero-point fluctuations: a program that tests the result

```python
"""Quantum Johnson noise of a resistor, zero-point fluctuations included.

Result under test: the one-sided symmetrised voltage spectrum
    S(f) = 2 R h f coth(x/2),   x = h f / (k T),
obeys S/(4 k T R) = 1 + x^2/12 - x^4/720 + ..., so that the fractional
deviation from 4 k T R at 100 GHz and 300 K is about 0.002 percent.
R: resistance, T: temperature, f: frequency, h: Planck constant,
k: Boltzmann constant. Energies called 'reduced' are divided by k T.
"""
import numpy as np
import sympy as sp
from scipy.constants import h, k, e, m_e, mu_0
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import jv


def level_sum(x):
    """Reduced mean oscillator energy and its thermal part, from levels."""
    n = np.arange(int(60 / x) + 50)
    weight = np.exp(-n * x)
    total = np.sum((n + 0.5) * x * weight) / np.sum(weight)
    thermal = np.sum(n * x * weight) / np.sum(weight)
    return total, thermal


def noise_ratio(x):
    """Closed form of S/(4 k T R)."""
    return (x / 2) / np.tanh(x / 2)


# Closed form and two-sided bound against explicit sums over levels
for x in (0.05, 0.2, 1.0, 3.0, 8.0, 20.0):
    total, thermal = level_sum(x)
    assert abs(total / noise_ratio(x) - 1) < 1e-11
    assert abs(thermal / (x / np.expm1(x)) - 1) < 1e-10
    assert x**2 / 12 - x**4 / 720 < total - 1 < x**2 / 12

# Symbolic expansion: the linear terms must cancel
z = sp.symbols('z', positive=True)
planck_series = sp.series(z / (sp.exp(z) - 1), z, 0, 6).removeO()
full_series = sp.expand(planck_series + z / 2)
assert sp.expand(planck_series).coeff(z, 1) == -sp.Rational(1, 2)
assert sp.expand(full_series - (1 + z**2 / 12 - z**4 / 720)) == 0


def charge_variance(x0, quality):
    """<q^2>/(C k T) of a series RLC circuit driven by the quantum noise.

    u = f/f0, x0 = h f0/(k T), quality = 1/(2 pi f0 R C).
    """
    def integrand(u):
        return noise_ratio(x0 * u) / ((u**2 - 1)**2 + (u / quality)**2)
    edges = [0, 0.5, 1, 2]
    for width in (3, 20, 100):
        edges += [1 - width / quality, 1 + width / quality]
    edges = sorted({v for v in edges if v >= 0}) + [np.inf]
    area = sum(quad(integrand, a, b, epsabs=1e-9, epsrel=1e-10,
                    limit=200)[0] for a, b in zip(edges[:-1], edges[1:]))
    return 2 * area / (np.pi * quality)


# Noise law: twice the mean capacitor energy must reach the oscillator
# energy at weak damping. The inductor energy is not tested: with R constant
# at all frequencies it grows logarithmically with the upper cutoff.
x_circuit = 2.0
qualities = (10, 100, 1000)
circuit_errors = [abs(charge_variance(x_circuit, q)
                      / level_sum(x_circuit)[0] - 1) for q in qualities]
assert all(err < 0.1 / q for err, q in zip(circuit_errors, qualities))
assert circuit_errors[-1] < circuit_errors[0] / 50

# Main numbers
frequency, temperature = 100e9, 300.0
x_main = h * frequency / (k * temperature)
total_main, thermal_main = level_sum(x_main)
deviation = total_main - 1
leading = x_main**2 / 12
remainder = x_main**4 / 720
assert abs((leading - deviation) / remainder - 1) < 0.01
assert round(100 * deviation, 3) == 0.002
assert abs((thermal_main - 1) - (-x_main / 2 + leading)) < 2 * remainder
x_percent = brentq(lambda x: noise_ratio(x) - 1.01, 0.01, 2)
f_percent = x_percent * k * temperature / h
assert abs(level_sum(x_percent)[0] - 1.01) < 1e-10

# Copper line: rough values, SI units. The inductance supposes a return
# path about 2 um away. The temperature coefficient is high for this line:
# surfaces and grain boundaries supply most of the resistivity, so about
# 0.11 %/K fits better, and the noise then rises by about 0.45 % per kelvin.
width, height, length = 20e-9, 40e-9, 1e-6
resistivity = 6e-8
cap_per_length, ind_per_length = 0.2e-9, 1e-6
electron_density = 8.5e28
temp_coefficient = 0.002
bandwidth = 1e9
omega = 2 * np.pi * frequency
resistance = resistivity * length / (width * height)
classical = 4 * k * temperature * resistance
noise_rms = np.sqrt(classical * bandwidth)

# Reactances of the line; kinetic inductance from the Drude model.
# The dielectric is taken as lossless: a loss tangent of 0.005 would lower
# the shift of Re Z by about 0.0016 %. With a nearby return path the
# lossless shift is only about 0.003 to 0.004 %.
relaxation = m_e / (electron_density * e**2 * resistivity)
kinetic_ind = resistance * relaxation
magnetic_ind = ind_per_length * length
capacitance = cap_per_length * length
series_z = resistance + 1j * omega * (magnetic_ind + kinetic_ind)
root = np.sqrt(1j * omega * capacitance * series_z)
line_z = series_z * np.tanh(root) / root
reactive_shift = line_z.real / resistance - 1


def ladder(sections):
    """Terminal impedance, and summed source noise divided by 4 E(f)."""
    z_cell = series_z / sections
    r_cell = resistance / sections
    admittance = np.zeros((sections, sections), complex)
    for j in range(sections):
        admittance[j, j] += 1 / z_cell
        if j + 1 < sections:
            admittance[j + 1, j + 1] += 1 / z_cell
            admittance[j, j + 1] -= 1 / z_cell
            admittance[j + 1, j] -= 1 / z_cell
        share = 0.5 if j == 0 else 1.0
        admittance[j, j] += 1j * omega * capacitance * share / sections
    unit_current = np.zeros(sections, complex)
    unit_current[0] = 1
    transfer = np.append(np.linalg.solve(admittance, unit_current), 0)
    noise = np.sum(np.abs(np.diff(transfer) / z_cell)**2) * r_cell
    return transfer[0], noise


# Separate noise sources must add up to the real part of the impedance
ladder_z, ladder_noise = ladder(200)
assert abs(ladder_noise / ladder_z.real - 1) < 1e-8
assert abs((ladder_z.real / resistance - 1) / reactive_shift - 1) < 0.01

# Skin effect for a round wire of equal cross-section
skin_depth = np.sqrt(resistivity / (np.pi * frequency * mu_0))
radius = np.sqrt(width * height / np.pi)
ka = (1 - 1j) * radius / skin_depth
skin_shift = (ka * jv(0, ka) / (2 * jv(1, ka))).real - 1
assert abs(skin_shift / ((radius / skin_depth)**4 / 48) - 1) < 0.01

kelvin_fixed_r = 1 / temperature
kelvin_copper = (1 + 1 / temperature) * (1 + temp_coefficient) - 1

print(f"Frequency: {frequency/1e9:.0f} GHz")
print(f"Temperature: {temperature:.0f} K")
print(f"Photon energy hf: {h*frequency/e*1e3:.4f} meV")
print(f"Thermal energy kT: {k*temperature/e*1e3:.3f} meV")
print(f"x = hf/kT: {x_main:.6f} (no unit)")
print(f"Zero-point term +x/2: {50*x_main:.5f} %")
print(f"Leading deviation x^2/12: {100*leading:.6f} %")
print(f"Remainder bound x^4/720: {100*remainder:.2e} %")
print(f"Deviation from level sum: {100*deviation:.6f} %")
print(f"Deviation without zero-point: {100*(thermal_main-1):.4f} %")
for f_ghz, t_k in ((10, 300), (1000, 300), (100, 77), (100, 4)):
    x_row = h * f_ghz * 1e9 / (k * t_k)
    dev_row = 100 * (level_sum(x_row)[0] - 1)
    print(f"At {f_ghz} GHz, {t_k} K: x = {x_row:.5f}, "
          f"deviation = {dev_row:.3g} %")
print(f"Deviation reaches 1 % at 300 K at: {f_percent/1e12:.3f} THz")
print(f"RLC test done at x = {x_circuit:.1f} (no unit)")
for q, err in zip(qualities, circuit_errors):
    print(f"Capacitor energy mismatch, quality factor {q}: {100*err:.2g} %")
print(f"Line width: {width*1e9:.0f} nm")
print(f"Line height: {height*1e9:.0f} nm")
print(f"Line length: {length*1e6:.0f} um")
print(f"Resistivity (rough): {resistivity*1e8:.0f} uOhm cm")
print(f"Capacitance (rough): {cap_per_length*1e9:.1f} fF/um")
print(f"Magnetic inductance (far return): {ind_per_length*1e6:.0f} pH/um")
print(f"Electron density (rough): {electron_density/1e6:.1e} cm^-3")
print(f"R temp. coefficient (high for this line): {100*temp_coefficient:.1f} %/K")
print(f"Line resistance: {resistance:.1f} Ohm")
print(f"Classical density 4kTR: {classical:.4e} V^2/Hz")
print(f"Its square root: {np.sqrt(classical)*1e9:.3f} nV/sqrt(Hz)")
print(f"Quantum excess density: {classical*deviation:.3e} V^2/Hz")
print(f"Bandwidth: {bandwidth/1e9:.0f} GHz")
print(f"Classical rms noise in band: {noise_rms*1e6:.2f} uV")
print(f"Drude relaxation time: {relaxation*1e15:.2f} fs")
print(f"Kinetic inductance of line: {kinetic_ind*1e12:.3f} pH")
print(f"Re Z shift, far return, no dielectric loss: {100*reactive_shift:.5f} %")
print(f"Skin depth: {skin_depth*1e9:.0f} nm")
print(f"Equal-area wire radius: {radius*1e9:.1f} nm")
print(f"Skin-effect shift of R: {100*skin_shift:.2e} %")
print(f"Noise change for +1 K, fixed R: {100*kelvin_fixed_r:.3f} %")
print(f"Noise change for +1 K, high R coefficient: {100*kelvin_copper:.3f} %")
print(f"T error equal to deviation, fixed R: "
      f"{deviation*temperature*1e3:.2f} mK")
print("verified")
```

Printed output:

```
Frequency: 100 GHz
Temperature: 300 K
Photon energy hf: 0.4136 meV
Thermal energy kT: 25.852 meV
x = hf/kT: 0.015997 (no unit)
Zero-point term +x/2: 0.79987 %
Leading deviation x^2/12: 0.002133 %
Remainder bound x^4/720: 9.10e-09 %
Deviation from level sum: 0.002133 %
Deviation without zero-point: -0.7977 %
At 10 GHz, 300 K: x = 0.00160, deviation = 2.13e-05 %
At 1000 GHz, 300 K: x = 0.15997, deviation = 0.213 %
At 100 GHz, 77 K: x = 0.06233, deviation = 0.0324 %
At 100 GHz, 4 K: x = 1.19981, deviation = 11.7 %
Deviation reaches 1 % at 300 K at: 2.168 THz
RLC test done at x = 2.0 (no unit)
Capacitor energy mismatch, quality factor 10: 0.49 %
Capacitor energy mismatch, quality factor 100: 0.05 %
Capacitor energy mismatch, quality factor 1000: 0.005 %
Line width: 20 nm
Line height: 40 nm
Line length: 1 um
Resistivity (rough): 6 uOhm cm
Capacitance (rough): 0.2 fF/um
Magnetic inductance (far return): 1 pH/um
Electron density (rough): 8.5e+22 cm^-3
R temp. coefficient (high for this line): 0.2 %/K
Line resistance: 75.0 Ohm
Classical density 4kTR: 1.2426e-18 V^2/Hz
Its square root: 1.115 nV/sqrt(Hz)
Quantum excess density: 2.650e-23 V^2/Hz
Bandwidth: 1 GHz
Classical rms noise in band: 35.25 uV
Drude relaxation time: 6.96 fs
Kinetic inductance of line: 0.522 pH
Re Z shift, far return, no dielectric loss: 0.00683 %
Skin depth: 390 nm
Equal-area wire radius: 16.0 nm
Skin-effect shift of R: 5.85e-06 %
Noise change for +1 K, fixed R: 0.333 %
Noise change for +1 K, high R coefficient: 0.534 %
T error equal to deviation, fixed R: 6.40 mK
verified
```
